# Stability of two coupled reactive sputtering zones under mean-pressure control: a program that tests the result

```python
"""Two identical reactive-sputtering zones under mean-pressure control.

Result under test: the equal state is linearly stable exactly when
S + 2*C + dG/dp > 0, hence C_local = (-dG/dp - S)/2.
S: pumping speed per zone; C: conductance between zones; G(p): steady
reactive-gas uptake by one zone's surfaces at reactive pressure p.
Large disturbances are governed by secant slopes of G as well.

Units: mTorr, L, s, cm2. Coverages are compound fractions of target and
collector. x is half the pressure difference between the zones.
Material parameters are rough values for aluminium in argon-oxygen.
"""
from dataclasses import dataclass, replace
import math
import numpy as np
import mpmath as mp
from scipy import constants as const
from scipy.integrate import solve_ivp
from scipy.optimize import brentq

MTORR_PA = const.torr * 1e-3
OXYGEN_MASS = 31.998 * const.atomic_mass
ARGON_MASS = 39.948 * const.atomic_mass


@dataclass
class Zone:
    w: float          # effusion volume rate per area, L/(s cm2)
    kappa: float      # molecular impact flux per pressure
    eta: float        # metal sites converted per gas molecule
    alpha_t: float    # sticking on metallic target
    alpha_c: float    # sticking on metallic collector
    A_t: float        # target area, cm2
    A_c: float        # collector area, cm2
    ion: float        # ion flux, 1/(s cm2)
    Y_m: float        # metal yield
    Y_c: float        # compound yield, metal sites per ion
    N_s: float        # surface sites per cm2
    S: float          # pumping speed, L/s
    V: float          # volume, L


def gas_factors(temperature):
    kT = const.k * temperature
    kappa = MTORR_PA / math.sqrt(2*math.pi*OXYGEN_MASS*kT) * 1e-4
    molecules_per_mtorr_litre = MTORR_PA * 1e-3 / kT
    return kappa / molecules_per_mtorr_litre, kappa, molecules_per_mtorr_litre


def uptake(zone, target, collector, p):
    return zone.w*p*(zone.alpha_t*zone.A_t*(1-target)
                     + zone.alpha_c*zone.A_c*(1-collector))


def surface_rates(zone, target, collector, p):
    ratio = zone.A_t/zone.A_c
    arrival = zone.eta*zone.kappa*p
    target_rate = (arrival*zone.alpha_t*(1-target)
                   - zone.ion*zone.Y_c*target)/zone.N_s
    collector_rate = (arrival*zone.alpha_c*(1-collector)
                      + ratio*zone.ion*(zone.Y_c*target*(1-collector)
                      - zone.Y_m*(1-target)*collector))/zone.N_s
    return target_rate, collector_rate


def pressure_scale(zone):
    return zone.ion*zone.Y_c/(zone.eta*zone.alpha_t*zone.kappa)


def ratios(zone):
    return (zone.A_t/zone.A_c, zone.alpha_c/zone.alpha_t, zone.Y_m/zone.Y_c)


def coverages(zone, p):
    r, b, m = ratios(zone)
    z = p/pressure_scale(zone)
    return z/(1+z), 1-r*m/(r*m+r*z+b*z*(1+z))


def getter(zone, p):
    r, b, m = ratios(zone)
    z = p/pressure_scale(zone)
    amplitude = zone.w*zone.alpha_t*zone.A_t*pressure_scale(zone)
    return amplitude*(z/(1+z) + b*m*z/(r*m+(r+b)*z+b*z*z))


def getter_slope(zone, p):
    r, b, m = ratios(zone)
    z = p/pressure_scale(zone)
    denominator = r*m+(r+b)*z+b*z*z
    return zone.w*zone.alpha_t*zone.A_t*(
        1/(1+z)**2 + b*m*(r*m-b*z*z)/denominator**2)


def local_threshold(zone, p):
    return (-getter_slope(zone, p)-zone.S)/2


def uniform_threshold(zone):
    grid = pressure_scale(zone)*np.logspace(-2, 2, 40001)
    values = local_threshold(zone, grid)
    best = int(np.argmax(values))
    return float(values[best]), float(grid[best])


def secant(zone, mean, x):
    return (getter(zone, mean-x)-getter(zone, mean+x))/(2*x)


def setpoint_threshold(zone, mean):
    x = np.linspace(1e-3, 0.9999, 8000)*mean
    values = secant(zone, mean, x)
    best = int(np.argmax(values))
    threshold = max((float(values[best])-zone.S)/2, local_threshold(zone, mean))
    return threshold, float(x[best])


def ideal_rates(zone, state, C, mean):
    t1, c1, t2, c2, x = state
    dt1, dc1 = surface_rates(zone, t1, c1, mean+x)
    dt2, dc2 = surface_rates(zone, t2, c2, mean-x)
    difference = uptake(zone, t1, c1, mean+x)-uptake(zone, t2, c2, mean-x)
    dx = -((zone.S+2*C)*x+difference/2)/zone.V
    return np.array([dt1, dc1, dt2, dc2, dx])


def controlled_rates(zone, state, C, mean, gain_p, gain_i):
    t1, c1, t2, c2, p1, p2, integral = state
    error = mean-(p1+p2)/2
    flow = (zone.S*mean+getter(zone, mean)+gain_p*error+gain_i*integral)
    dt1, dc1 = surface_rates(zone, t1, c1, p1)
    dt2, dc2 = surface_rates(zone, t2, c2, p2)
    dp1 = (flow-zone.S*p1-uptake(zone, t1, c1, p1)-C*(p1-p2))/zone.V
    dp2 = (flow-zone.S*p2-uptake(zone, t2, c2, p2)-C*(p2-p1))/zone.V
    return np.array([dt1, dc1, dt2, dc2, dp1, dp2, error])


def jacobian(function, state, steps):
    columns = []
    for i, step in enumerate(steps):
        shift = np.zeros(len(state))
        shift[i] = step
        columns.append((function(state+shift)-function(state-shift))/(2*step))
    return np.array(columns).T


def ideal_jacobian(zone, C, mean):
    t, c = coverages(zone, mean)
    state = np.array([t, c, t, c, 0.0])
    steps = [1e-4]*4+[1e-4*mean]
    return jacobian(lambda s: ideal_rates(zone, s, C, mean), state, steps)


def controlled_eigenvalues(zone, C, mean, gain_p, gain_i):
    t, c = coverages(zone, mean)
    state = np.array([t, c, t, c, mean, mean, 0.0])
    steps = [1e-4]*4+[1e-4*mean]*2+[1e-4]
    matrix = jacobian(lambda s: controlled_rates(
        zone, s, C, mean, gain_p, gain_i), state, steps)
    return np.linalg.eigvals(matrix)


def settle(zone, C, mean, start, duration=300):
    solution = solve_ivp(lambda time, s: ideal_rates(zone, s, C, mean),
                         (0, duration), start, method="LSODA",
                         rtol=1e-9, atol=1e-11)
    assert solution.success
    return solution.y[:, -1]


temperature = 300.0
w, kappa, gas_density = gas_factors(temperature)
current = 4.0
target_area = 200.0
zone = Zone(w, kappa, 4/3, 0.3, 0.3, target_area, 2000.0,
            current/(const.e*target_area), 0.8, 0.05, 1e15, 100.0, 27.0)
mean = 0.10
high_mean = 0.30
C_local = local_threshold(zone, mean)
C_uniform, steepest_pressure = uniform_threshold(zone)
assert C_local > 0

# Steady uptake from direct time integration, then its finite difference.
def integrated_uptake(p):
    result = solve_ivp(lambda time, s: surface_rates(zone, s[0], s[1], p),
                       (0, 100), [0.2, 0.3], method="LSODA",
                       rtol=1e-11, atol=1e-13)
    return uptake(zone, result.y[0, -1], result.y[1, -1], p)

for p in (0.02, mean, high_mean):
    h = 0.002*p
    assert abs(integrated_uptake(p)/getter(zone, p)-1) < 1e-7
    numerical = (integrated_uptake(p+h)-integrated_uptake(p-h))/(2*h)
    assert abs(numerical-getter_slope(zone, p)) < 2e-4*zone.w*60

# Eigenvalues across widely varied parameters test the sign criterion.
rng = np.random.default_rng(4)
negative_slopes = 0
for trial in range(250):
    yc = 10**rng.uniform(-2, -0.7)
    sample = replace(zone, alpha_t=rng.uniform(0.05, 1),
                     alpha_c=rng.uniform(0.05, 1), Y_c=yc,
                     Y_m=yc*10**rng.uniform(0.3, 2),
                     A_c=10**rng.uniform(2.5, 4),
                     V=10**rng.uniform(0.5, 2.5))
    p = pressure_scale(sample)*10**rng.uniform(-1, 1.3)
    slope = getter_slope(sample, p)
    factors = (0.98, 1.02) if slope < 0 else (1.0,)
    negative_slopes += slope < 0
    for factor in factors:
        total = factor*abs(slope)
        sample.S = 0.3*total
        C = 0.35*total
        eigenvalues = np.linalg.eigvals(ideal_jacobian(sample, C, p))
        leading = eigenvalues[np.argmax(eigenvalues.real)]
        assert abs(leading.imag) < 1e-6*np.max(abs(eigenvalues))
        assert (leading.real < 0) == (sample.S+2*C+slope > 0)
assert negative_slopes > 40

# Cooperative sign pattern away from equilibrium.
order = np.array([1, 1, -1, -1, 1])
for trial in range(100):
    state = np.r_[rng.uniform(0.01, 0.99, 4), rng.uniform(-0.9, 0.9)*mean]
    matrix = jacobian(lambda s: ideal_rates(zone, s, C_local, mean),
                      state, [1e-4]*4+[1e-5])
    ordered = matrix*np.outer(order, order)
    assert np.min(ordered-np.diag(np.diag(ordered))) > -1e-7*np.max(abs(matrix))

# A finite-gain controller cures the common mode but not the odd mode.
growth = [np.max(controlled_eigenvalues(zone, 0.9*C_local, mean, gain, gain).real)
          for gain in (1000.0, 5000.0)]
ideal_growth = np.max(np.linalg.eigvals(
    ideal_jacobian(zone, 0.9*C_local, mean)).real)
assert min(growth) > 0
assert np.allclose(growth, ideal_growth, rtol=1e-5)
for gain in (1000.0, 5000.0):
    assert np.max(controlled_eigenvalues(
        zone, 1.1*C_local, mean, gain, gain).real) < 0
uncontrolled_growth = np.max(controlled_eigenvalues(
    zone, 1.1*C_local, mean, 0, 0).real)
assert uncontrolled_growth > 1e-3

# Below threshold a small odd disturbance grows to the predicted split state.
C_low = 40.0
assert C_low < C_local
x_split = brentq(lambda x: secant(zone, mean, x)-zone.S-2*C_low,
                 1e-4*mean, 0.99999*mean)
t_equal, c_equal = coverages(zone, mean)
small_start = np.array([t_equal, c_equal, t_equal, c_equal, 1e-3*mean])
split_state = settle(zone, C_low, mean, small_start)
assert abs(split_state[-1]/x_split-1) < 1e-5
low_growth = np.max(np.linalg.eigvals(ideal_jacobian(zone, C_low, mean)).real)

# Above the uniform threshold widely different starts reach equality.
for trial in range(12):
    start = np.r_[rng.uniform(0, 1, 4), rng.uniform(-0.99, 0.99)*mean]
    assert abs(settle(zone, 1.05*C_uniform, mean, start)[-1]) < 1e-6

# Small split amplitude close to the local threshold.
mp.mp.dps = 30
third_derivative = float(mp.diff(lambda p: getter(zone, p), mean, 3))
assert third_derivative > 0
C_near = 0.995*C_local
x_near = brentq(lambda x: secant(zone, mean, x)-zone.S-2*C_near,
                1e-4*mean, 0.99999*mean)
x_near_law = math.sqrt(12*(C_local-C_near)/third_derivative)
assert abs(x_near_law/x_near-1) < 0.05

# At the higher setpoint local stability can coexist with a split state.
C_high_local = local_threshold(zone, high_mean)
C_high_full, x_best = setpoint_threshold(zone, high_mean)
assert C_high_full > C_high_local+1
C_window = (C_high_local+C_high_full)/2
t_high, c_high = coverages(zone, high_mean)
small = settle(zone, C_window, high_mean,
               [t_high, c_high, t_high, c_high, 1e-3*high_mean])
large = settle(zone, C_window, high_mean, [1, 1, 0, 0, 0.999*high_mean])
x_high = brentq(lambda x: secant(zone, high_mean, x)-zone.S-2*C_window,
                x_best, 0.99999*high_mean)
assert abs(small[-1]) < 1e-6
assert abs(large[-1]/x_high-1) < 1e-5
assert abs(setpoint_threshold(zone, mean)[0]-C_local) < 0.01

# Response to unequal inlet flows, linear law against nonlinear balance.
C_design = 200.0
assert C_design > C_uniform
flow = zone.S*mean+getter(zone, mean)

def mismatch_response(fraction):
    def balance(x):
        g1, g2 = getter(zone, mean+x), getter(zone, mean-x)
        return ((zone.S+2*C_design)*x+(g1-g2)/2
                - fraction*(zone.S*mean+(g1+g2)/2))
    return brentq(balance, 0, 0.9*mean)

linear_mismatch = 0.01*flow/(2*(C_design-C_local))
assert abs(mismatch_response(0.0001)/(0.01*linear_mismatch)-1) < 0.01

# The worst-case threshold is independent of ion current.
double_current = replace(zone, ion=2*zone.ion)
assert abs(uniform_threshold(double_current)[0]/C_uniform-1) < 1e-6


# Corrections from voltage-dependent yields and sputtered flux exchange.
def corrected_threshold(sample, voltage_drop=0.0, exchange=0.0):
    p = pressure_scale(sample)*np.logspace(-1, 1.5, 8001)
    h = 1e-4*p
    ratio = sample.A_t/sample.A_c

    def target_coverage(pressure):
        a = sample.eta*sample.kappa*sample.alpha_t*pressure
        b = sample.ion*sample.Y_c
        return 2*a/(a+b+np.sqrt((a+b)**2-4*a*b*voltage_drop))

    def consumption(own, other):
        t_own, t_other = target_coverage(own), target_coverage(other)
        own_yield = 1-voltage_drop*t_own
        other_yield = 1-voltage_drop*t_other
        compound = ratio*sample.ion*sample.Y_c*(
            (1-exchange)*t_own*own_yield+exchange*t_other*other_yield)
        metal = ratio*sample.ion*sample.Y_m*(
            (1-exchange)*(1-t_own)*own_yield
            + exchange*(1-t_other)*other_yield)
        oxidation = sample.eta*sample.kappa*sample.alpha_c*own+compound
        collector = oxidation/(oxidation+metal)
        return uptake(sample, t_own, collector, own)

    slope = (consumption(p+h, p-h)-consumption(p-h, p+h))/(2*h)
    return (float(np.max(-slope))-sample.S)/2


assert abs(corrected_threshold(zone)/C_uniform-1) < 1e-5
argon_pressure = 3.0
implant_sticking = zone.ion/(zone.kappa*argon_pressure)
C_implant = uniform_threshold(replace(
    zone, alpha_t=zone.alpha_t+implant_sticking))[0]
voltage_drop, exchange = 0.3, 0.05
C_voltage = corrected_threshold(zone, voltage_drop=voltage_drop)
C_exchange = corrected_threshold(zone, exchange=exchange)
hot_temperature = 400.0
hot_w, hot_kappa, _ = gas_factors(hot_temperature)
C_hot = uniform_threshold(replace(zone, w=hot_w, kappa=hot_kappa))[0]
C_yield = uniform_threshold(replace(zone, Y_c=2*zone.Y_c))[0]

# Rough hard-sphere diffusion and duct interpolation in argon.
# The interpolation omits diffusion resistance in the argon outside the duct
# ends, so its radius is too small: the design conductance needs about 5 cm.
diameter = 0.35e-9
kT = const.k*temperature
reduced_mass = OXYGEN_MASS*ARGON_MASS/(OXYGEN_MASS+ARGON_MASS)
argon_density = argon_pressure*MTORR_PA/kT
diffusion = (3/(8*argon_density*diameter**2)
             * math.sqrt(kT/(2*math.pi*reduced_mass))*1e4)
duct_length = 5.0

def duct_conductance(radius):
    resistance = (1+3*duct_length/(8*radius)
                  + 1000*zone.w*duct_length/diffusion)
    return zone.w*math.pi*radius**2/resistance

duct_radius = brentq(lambda r: duct_conductance(r)-C_design, 0.1, 50)
aperture_radius = math.sqrt(C_design/(math.pi*zone.w))
zone_length = 30.0
internal_mixing = diffusion*(math.pi/zone_length)**2*zone.V
internal_need = 2*C_uniform
sccm_molecules = const.atm*1e-6/(const.k*273.15)/60
flow_sccm = flow*gas_density/sccm_molecules


def show(label, value, unit=""):
    print(f"{label}: {value:.5g} {unit}".rstrip())


show("Gas temperature", temperature, "K")
show("Current per zone", current, "A")
show("Target area", zone.A_t, "cm2")
show("Collector area", zone.A_c, "cm2")
show("Metal yield (rough)", zone.Y_m)
show("Compound yield (rough)", zone.Y_c)
show("Sticking, both surfaces (rough)", zone.alpha_t)
show("Sites converted per O2", zone.eta)
show("Surface site density", zone.N_s, "1/cm2")
show("Pumping speed per zone", zone.S, "L/s")
show("Zone volume", zone.V, "L")
show("Effusion rate per area w", zone.w, "L/(s cm2)")
show("Pressure scale p_t", pressure_scale(zone), "mTorr")
show("Main mean setpoint", mean, "mTorr")
show("Uptake slope there", getter_slope(zone, mean), "L/s")
show("Local threshold there", C_local, "L/s")
show("Worst-case threshold", C_uniform, "L/s")
show("Pressure of steepest uptake fall", steepest_pressure, "mTorr")
show("Inlet flow per zone", flow_sccm, "sccm")
show("Low conductance example", C_low, "L/s")
show("Odd-mode e-fold time there", 1/low_growth, "s")
show("Split high pressure", mean+x_split, "mTorr")
show("Split low pressure", mean-x_split, "mTorr")
show("Target coverage, high-p zone", split_state[0])
show("Target coverage, low-p zone", split_state[2])
show("Collector coverage, high-p zone", split_state[1])
show("Collector coverage, low-p zone", split_state[3])
show("Near-threshold C/C_local", C_near/C_local)
show("Near-threshold x, solved", x_near, "mTorr")
show("Near-threshold x, cubic law", x_near_law, "mTorr")
show("Higher mean setpoint", high_mean, "mTorr")
show("Higher-setpoint local threshold", C_high_local, "L/s")
show("Higher-setpoint full threshold", C_high_full, "L/s")
show("Tested conductance in window", C_window, "L/s")
show("Large-start split x in window", x_high, "mTorr")
show("Design conductance", C_design, "L/s")
show("x for +/-1% flow, linear", linear_mismatch, "mTorr")
show("x for +/-1% flow, solved", mismatch_response(0.01), "mTorr")
show("Argon pressure (rough)", argon_pressure, "mTorr")
show("Added sticking by implantation", implant_sticking)
show("Worst threshold with implantation", C_implant, "L/s")
show("Voltage drop on full poisoning", 100*voltage_drop, "%")
show("Worst threshold with voltage drop", C_voltage, "L/s")
show("Sputtered flux exchanged", 100*exchange, "%")
show("Worst threshold with exchange", C_exchange, "L/s")
show("Hot-gas temperature", hot_temperature, "K")
show("Worst threshold in hot gas", C_hot, "L/s")
show("Worst threshold, doubled Y_c", C_yield, "L/s")
show("O2 diffusion coefficient in Ar", diffusion, "cm2/s")
show("Thin-aperture radius for design C, collisionless", aperture_radius, "cm")
show("Connecting duct length", duct_length, "cm")
show("Duct radius in Ar, omitting resistance outside ends", duct_radius, "cm")
show("Internal diffusive mixing rate", internal_mixing, "L/s")
show("Internal mixing required", internal_need, "L/s")
print("all assertions hold")
```

Running it gives:

```
Gas temperature: 300 K
Current per zone: 4 A
Target area: 200 cm2
Collector area: 2000 cm2
Metal yield (rough): 0.8
Compound yield (rough): 0.05
Sticking, both surfaces (rough): 0.3
Sites converted per O2: 1.3333
Surface site density: 1e+15 1/cm2
Pumping speed per zone: 100 L/s
Zone volume: 27 L
Effusion rate per area w: 11.138 L/(s cm2)
Pressure scale p_t: 0.043522 mTorr
Main mean setpoint: 0.1 mTorr
Uptake slope there: -383.16 L/s
Local threshold there: 141.58 L/s
Worst-case threshold: 143.99 L/s
Pressure of steepest uptake fall: 0.10834 mTorr
Inlet flow per zone: 10.346 sccm
Low conductance example: 40 L/s
Odd-mode e-fold time there: 0.70753 s
Split high pressure: 0.16378 mTorr
Split low pressure: 0.036222 mTorr
Target coverage, high-p zone: 0.79005
Target coverage, low-p zone: 0.45423
Collector coverage, high-p zone: 0.9196
Collector coverage, low-p zone: 0.50127
Near-threshold C/C_local: 0.995
Near-threshold x, solved: 0.0067784 mTorr
Near-threshold x, cubic law: 0.0067977 mTorr
Higher mean setpoint: 0.3 mTorr
Higher-setpoint local threshold: 21.001 L/s
Higher-setpoint full threshold: 39.643 L/s
Tested conductance in window: 30.322 L/s
Large-start split x in window: 0.25374 mTorr
Design conductance: 200 L/s
x for +/-1% flow, linear: 0.012319 mTorr
x for +/-1% flow, solved: 0.011865 mTorr
Argon pressure (rough): 3 mTorr
Added sticking by implantation: 0.11606
Worst threshold with implantation: 156.08 L/s
Voltage drop on full poisoning: 30 %
Worst threshold with voltage drop: 217.23 L/s
Sputtered flux exchanged: 5 %
Worst threshold with exchange: 113.55 L/s
Hot-gas temperature: 400 K
Worst threshold in hot gas: 174 L/s
Worst threshold, doubled Y_c: 88.061 L/s
O2 diffusion coefficient in Ar: 47387 cm2/s
Thin-aperture radius for design C, collisionless: 2.3907 cm
Connecting duct length: 5 cm
Duct radius in Ar, omitting resistance outside ends: 3.8965 cm
Internal diffusive mixing rate: 14031 L/s
Internal mixing required: 287.98 L/s
all assertions hold
```
